# Mean Completion Time of Reversible Adduct Rearrangement Followed by Ligand Loss: a numerical check

```python
"""
Mean completion time of a surface reaction A <-> B -> C, started in A.
  A: initial adduct, B: rearranged adduct, C: first ligand lost
  k1: rate A->B, km: rate B->A, k2: rate B->C, kd: desorption rate from A
Result under test (kd = 0):  mean T = 1/k1 + 1/k2 + km/(k1*k2)
Also tested: dwell times, variance, survival law, temperature slope,
completion probability and conditional mean when A, but not B, can desorb.
Energies are in eV, rates in 1/s, times in s unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq

KB = const.k / const.e            # eV/K
H = const.h / const.e             # eV s


def mean_time(k1, km, k2):
    return 1 / k1 + 1 / k2 + km / (k1 * k2)


def dwell_in_a(k1, km, k2):
    return (km + k2) / (k1 * k2)


def variance(k1, km, k2):
    return mean_time(k1, km, k2)**2 - 2 / (k1 * k2)


def survival(t, k1, km, k2):
    total, product = k1 + km + k2, k1 * k2
    fast = 0.5 * (total + np.sqrt(total**2 - 4 * product))
    slow = product / fast
    return (fast * np.exp(-slow * t) - slow * np.exp(-fast * t)) / (fast - slow)


def completion_probability(k1, km, k2, kd):
    return 1 / (1 + kd * dwell_in_a(k1, km, k2))


def conditional_mean(k1, km, k2, kd):
    return (k1 + km + k2 + kd) / (k1 * k2 + kd * (km + k2))


def generator(k1, km, k2, kd=0.0):
    return np.array([[-(k1 + kd), km], [k1, -(km + k2)]])


def integrated_moments(k1, km, k2, kd=0.0):
    """Integrate the master equation together with the moments of T.
    Returns P(complete), E[T], E[T^2] (completing sites), dwell in A, in B."""
    unit = 1 / np.min(np.abs(np.linalg.eigvals(generator(k1, km, k2, kd))))
    m = generator(k1, km, k2, kd) * unit
    loss = k2 * unit

    def rhs(t, y):
        flow = loss * y[1]
        return [m[0, 0] * y[0] + m[0, 1] * y[1],
                m[1, 0] * y[0] + m[1, 1] * y[1],
                flow, t * flow, t * t * flow, y[0], y[1]]

    sol = solve_ivp(rhs, (0, 35), [1, 0, 0, 0, 0, 0, 0], method="LSODA",
                    rtol=1e-10, atol=1e-14)
    assert sol.success
    p, m1, m2, in_a, in_b = sol.y[2:, -1]
    return p, m1 / p * unit, m2 / p * unit**2, in_a * unit, in_b * unit


def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b)


# ---- example inputs: rough values, trimethylaluminium on hydroxylated alumina
temperature = 473.0               # K
e1, em, e2 = 0.70, 0.60, 0.80     # eV: rearrangement, return, ligand loss
binding, nu_des = 1.40, 1e16      # eV, 1/s: desorption of a strong adduct
weak_binding = 0.60               # eV
wavenumber = 1200.0               # 1/cm, imaginary mode of proton transfer
barrier_shift = 0.10              # eV, crowding or error of the loss barrier
pressure_torr = 0.10              # Torr, for precursor and for methane
site_nm2, capture = 0.20, 0.01    # nm^2, probability per hit
methane_barrier, purge = 1.00, 10.0   # eV, s


def rates(temp, shift=0.0):
    kt = KB * temp
    return tuple(kt / H * np.exp(-e / kt) for e in (e1, em, e2 + shift))


k1, km, k2 = example = rates(temperature)
kt = KB * temperature
tau = mean_time(*example)
t_a = dwell_in_a(*example)

# ---- master-equation moments against the closed formulas
for case in [(2.0, 3.0, 1.0), (0.7, 0.0, 1.9), (5.0, 0.4, 0.3), example]:
    prob, first, second, in_a, in_b = integrated_moments(*case)
    close(prob, 1.0, 1e-6)
    close(first, mean_time(*case), 1e-6)
    close(second - first**2, variance(*case), 1e-5)
    close(in_a, dwell_in_a(*case), 1e-6)
    close(in_b, 1 / case[2], 1e-6)
    if case is example:
        tau_integrated = first

# ---- survival law against the matrix exponential
for case in [(2.0, 3.0, 1.0), example]:
    for x in (0.01, 0.3, 1.0, 4.0):
        t = x * mean_time(*case)
        numeric = expm(generator(*case) * t)[:, 0].sum()
        close(survival(t, *case), numeric, 1e-8)

# ---- random histories with competing clocks in state B
rng = np.random.default_rng(7)
mc_rates = (2.0, 3.0, 1.0)
walkers = 200000
clock, returns = np.zeros(walkers), np.zeros(walkers)
active = np.arange(walkers)
while active.size:
    clock[active] += rng.exponential(1 / mc_rates[0], active.size)
    back = rng.exponential(1 / mc_rates[1], active.size)
    leave = rng.exponential(1 / mc_rates[2], active.size)
    clock[active] += np.minimum(back, leave)
    active = active[back < leave]
    returns[active] += 1
mc_mean, mc_error = clock.mean(), clock.std() / np.sqrt(walkers)
assert abs(mc_mean - mean_time(*mc_rates)) < 5 * mc_error
assert abs(returns.mean() - mc_rates[1] / mc_rates[2]) \
    < 5 * returns.std() / np.sqrt(walkers)

# ---- time at which 99 % of the sites are done
t99 = brentq(lambda t: survival(t, *example) - 0.01, 0, 50 * tau, xtol=1e-14)

# ---- temperature slope: weighted barriers against a finite difference
shares = np.array([1 / k1, 1 / k2, km / (k1 * k2)]) / tau
slope = kt + shares @ np.array([e1, e2, e1 + e2 - em])
beta, step = 1 / kt, 1e-3
log_tau = [np.log(mean_time(*rates(1 / (KB * b))))
           for b in (beta - step, beta + step)]
close((log_tau[1] - log_tau[0]) / (2 * step), slope, 1e-6)

# ---- desorption from A
kd = nu_des * np.exp(-binding / kt)
for case in [(2.0, 3.0, 1.0, 0.5), example + (kd,), example + (1 / t_a,)]:
    prob, first = integrated_moments(*case)[:2]
    close(prob, completion_probability(*case), 1e-6)
    close(first, conditional_mean(*case), 1e-6)
p_done = completion_probability(*example, kd)
tau_done = conditional_mean(*example, kd)
half_binding = kt * np.log(nu_des * t_a)
close(integrated_moments(*example, nu_des * np.exp(-half_binding / kt))[0],
      0.5, 1e-6)
p_weak = completion_probability(*example, nu_des * np.exp(-weak_binding / kt))

# ---- tunnelling: thermal average of parabolic-barrier transmission
u = H * const.c * 100 * wavenumber / kt
kappa = quad(lambda x: np.exp(-x) / (1 + np.exp(-2 * np.pi * x / u)),
             -e2 / kt, 40, limit=200)[0]
close(kappa, (u / 2) / np.sin(u / 2), 1e-4)
tau_tunnel = mean_time(k1, km, kappa * k2)
tau_shift = mean_time(*rates(temperature, barrier_shift))


# ---- gas hits on one site, flux formula against Maxwell average
def hits(mass_u):
    mass, kt_j = mass_u * const.atomic_mass, const.k * temperature
    p = pressure_torr * const.torr
    flux = p / np.sqrt(2 * np.pi * mass * kt_j)
    one_way = quad(lambda s: s * np.exp(-s * s / 2), 0, 30)[0]
    speed = one_way / np.sqrt(2 * np.pi) * np.sqrt(kt_j / mass)
    close(p / kt_j * speed, flux, 1e-8)
    return flux * site_nm2 * 1e-18


mass_precursor = 26.98 + 3 * (12.011 + 3 * 1.008)
mass_methane = 12.011 + 4 * 1.008
arrival = 1 / (capture * hits(mass_precursor))
undo = purge * hits(mass_methane) * np.exp(-methane_barrier / kt)

us = 1e6
print(f"Temperature                              {temperature:.0f} K")
print(f"Thermal energy kB T                      {kt:.5f} eV")
print(f"Attempt rate kB T/h                      {kt / H:.3e} 1/s")
print(f"Barriers: rearrange, return, loss        {e1:.2f} {em:.2f} {e2:.2f} eV")
print(f"k1                                       {k1:.3e} 1/s")
print(f"k-1                                      {km:.3e} 1/s")
print(f"k2                                       {k2:.3e} 1/s")
print(f"Term 1/k1                                {us / k1:.2f} us")
print(f"Term 1/k2                                {us / k2:.2f} us")
print(f"Term k-1/(k1 k2)                         {us * km / (k1 * k2):.2f} us")
print(f"Mean completion time, formula            {us * tau:.2f} us")
print(f"Mean completion time, formula            {1e3 * tau:.4f} ms")
print(f"Mean completion time, master equation    {us * tau_integrated:.2f} us")
print(f"Mean number of returns k-1/k2            {km / k2:.1f}")
print(f"Mean total time in A                     {us * t_a:.2f} us")
print(f"Chance of return per visit to B          {km / (km + k2):.5f}")
print(f"Standard deviation of T                  {us * variance(*example)**0.5:.2f} us")
print(f"Sites unfinished at the mean time        {100 * survival(tau, *example):.2f} %")
print(f"Time for 99 % of sites                   {us * t99:.1f} us")
print(f"Steady-state mean omitting B, short by   {100 / (k2 * tau):.2f} %")
print(f"Pre-equilibrium mean is too short by     {100 / (k1 * tau):.2f} %")
print(f"Slope d ln(mean)/d(1/kB T)               {slope:.4f} eV")
for temp in (423.0, 523.0):
    print(f"Mean completion time at {temp:.0f} K            "
          f"{us * mean_time(*rates(temp)):.1f} us")
print(f"Random histories: k1, k-1, k2            {mc_rates} 1/s")
print(f"Random histories: number                 {walkers}")
print(f"Random histories: mean, standard error   {mc_mean:.4f} {mc_error:.4f} s")
print(f"Random histories: formula                {mean_time(*mc_rates):.4f} s")
print(f"Random histories: mean returns           {returns.mean():.4f}")
print(f"Desorption: binding energy               {binding:.2f} eV")
print(f"Desorption: prefactor                    {nu_des:.1e} 1/s")
print(f"Desorption: rate kd                      {kd:.3f} 1/s")
print(f"Desorption: adducts lost (from A only)   {100 * (1 - p_done):.3f} %")
print(f"Desorption: mean of completing sites     {us * tau_done:.2f} us")
print(f"Binding at half loss (from A only)       {half_binding:.3f} eV")
print(f"Weak binding: energy                     {weak_binding:.2f} eV")
print(f"Weak binding: P(done), only A desorbs    {p_weak:.2e}")
print(f"Tunnelling: imaginary wavenumber         {wavenumber:.0f} 1/cm")
print(f"Tunnelling: factor on k2                 {kappa:.3f}")
print(f"Tunnelling: mean completion time         {us * tau_tunnel:.1f} us")
print(f"Loss barrier raised by                   {barrier_shift:.2f} eV")
print(f"Raised barrier: mean completion time     {us * tau_shift:.1f} us")
print(f"Gas pressure, precursor or methane       {pressure_torr:.2f} Torr")
print(f"Site area                                {site_nm2:.2f} nm^2")
print(f"Capture probability per precursor hit    {capture:.2f}")
print(f"Mean wait for precursor capture          {us * arrival:.1f} us")
print(f"Methane reversal: barrier                {methane_barrier:.2f} eV")
print(f"Methane reversal: exposure               {purge:.0f} s")
print(f"Methane reversal: expected events/site   {undo:.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature                              473 K
Thermal energy kB T                      0.04076 eV
Attempt rate kB T/h                      9.856e+12 1/s
Barriers: rearrange, return, loss        0.70 0.60 0.80 eV
k1                                       3.430e+05 1/s
k-1                                      3.988e+06 1/s
k2                                       2.950e+04 1/s
Term 1/k1                                2.92 us
Term 1/k2                                33.90 us
Term k-1/(k1 k2)                         394.22 us
Mean completion time, formula            431.04 us
Mean completion time, formula            0.4310 ms
Mean completion time, master equation    431.04 us
Mean number of returns k-1/k2            135.2
Mean total time in A                     397.14 us
Chance of return per visit to B          0.99266
Standard deviation of T                  430.81 us
Sites unfinished at the mean time        36.79 %
Time for 99 % of sites                   1984.2 us
Steady-state mean omitting B, short by   7.87 %
Pre-equilibrium mean is too short by     0.68 %
Slope d ln(mean)/d(1/kB T)               0.9315 eV
Mean completion time at 423 K            6405.3 us
Mean completion time at 523 K            48.4 us
Random histories: k1, k-1, k2            (2.0, 3.0, 1.0) 1/s
Random histories: number                 200000
Random histories: mean, standard error   3.0059 0.0063 s
Random histories: formula                3.0000 s
Random histories: mean returns           3.0093
Desorption: binding energy               1.40 eV
Desorption: prefactor                    1.0e+16 1/s
Desorption: rate kd                      12.109 1/s
Desorption: adducts lost (from A only)   0.479 %
Desorption: mean of completing sites     428.98 us
Binding at half loss (from A only)       1.182 eV
Weak binding: energy                     0.60 eV
Weak binding: P(done), only A desorbs    6.22e-07
Tunnelling: imaginary wavenumber         1200 1/cm
Tunnelling: factor on k2                 1.886
Tunnelling: mean completion time         230.0 us
Loss barrier raised by                   0.10 eV
Raised barrier: mean completion time     4981.0 us
Gas pressure, precursor or methane       0.10 Torr
Site area                                0.20 nm^2
Capture probability per precursor hit    0.01
Mean wait for precursor capture          2628.3 us
Methane reversal: barrier                1.00 eV
Methane reversal: exposure               10 s
Methane reversal: expected events/site   1.79e-05
ALL CHECKS PASSED
```
